# Correcting interface-trap stretch-out in high-frequency MOS doping profiles

**Q.** You want a doping profile from a capacitance curve taken at 1 MHz. Interface traps cannot follow 1 MHz. Why should they matter at all?

**A.** Because two time scales enter. The small probe voltage oscillates at 1 MHz, but the gate bias on which it rides is swept slowly, and the traps do follow the bias. They leave each capacitance value alone but change the gate voltage at which it appears. A profile uses the slope of the curve against voltage, so it is affected.

Take a metal gate, an oxide of capacitance $C_{ox}$ per area, and a p-type substrate with acceptor density $N(x)$ at depth $x$. All charges and capacitances are per area. The algebra is in atomic units, with $e=1$ and $4\pi\varepsilon_0=1$, and $\varepsilon=\kappa/4\pi$ for silicon of relative permittivity $\kappa$, so that Gauss's law reads $d(\varepsilon E)/dx=\rho$. The surface is depleted, with negligible electron charge, and the structure is laterally uniform.

**Q.** Begin without traps, then. How does a slope give a density?

**A.** In the depletion approximation holes are absent for $x<W$ and the silicon is neutral beyond. The charge density is $-N$ in the depleted layer and the field vanishes at $W$, so
$$E(x)=\frac1\varepsilon\int_x^W N(x')\,dx'.$$
The surface potential is the integral of this field. Exchanging the order of integration gives
$$\psi=\int_0^W E\,dx=\frac1\varepsilon\int_0^W x\,N(x)\,dx .$$
If the edge moves by $dW$, the silicon charge $Q_s=-\int_0^W N\,dx$ and the potential change by
$$dQ_s=-N(W)\,dW,\qquad d\psi=\frac{W N(W)}{\varepsilon}\,dW .$$
The silicon capacitance is therefore
$$C_D\equiv-\frac{dQ_s}{d\psi}=\frac{\varepsilon}{W}.$$

A gate charge $Q_G$ drops a voltage $Q_G/C_{ox}$ across the oxide. Call the trap-free gate voltage $V_0$. Then, with $C_{HF}$ the measured capacitance $dQ_G/dV_0$,
$$dV_0=d\psi+\frac{dQ_G}{C_{ox}},\qquad dQ_G=C_D\,d\psi,$$
and division of the first relation by $dQ_G$ gives
$$\frac1{C_{HF}}=\frac1{C_{ox}}+\frac1{C_D}=\frac1{C_{ox}}+\frac W\varepsilon. \tag{1}$$
It follows that $d(1/C_{HF})=dW/\varepsilon$. The gate charge balances the new acceptor charge, so $C_{HF}\,dV_0=N(W)\,dW$. Hence
$$\frac{d(1/C_{HF}^2)}{dV_0}=\frac{2}{C_{HF}}\,\frac{dW}{\varepsilon\,dV_0}=\frac{2}{C_{HF}}\,\frac{C_{HF}}{\varepsilon N(W)}=\frac{2}{\varepsilon N(W)}. \tag{2}$$
In SI units the right side is $2/(e\varepsilon N)$. For an n-type substrate the slope is negative and its magnitude is used.

**Q.** Now put the traps in. Which of these relations breaks?

**A.** Relation (1) survives if the traps are frozen during the probe cycle: the added gate charge is then balanced by silicon alone. So $W$ needs no correction. Relation (2) also survives, but its voltage is $V_0$, and the instrument records another voltage $V$. With trap charge $Q_{it}(\psi)$ in equilibrium with the bias,
$$V=\text{const}+\psi+\frac{Q_G}{C_{ox}},\qquad Q_G=-Q_s(\psi)-Q_{it}(\psi). \tag{3}$$
The constant holds the work-function difference and any fixed oxide charge. Setting $Q_{it}=0$ at the same $\psi$ gives
$$V_0=V+\frac{Q_{it}(\psi)}{C_{ox}} .$$
As $\psi$ rises, traps fill with electrons and $Q_{it}$ falls, so $dV_0<dV$: the measured curve is stretched along the voltage axis. Its slope is too small and the density deduced from it too large.

**Q.** That requires $Q_{it}(\psi)$, which I don't know. You have replaced one unknown by another.

**A.** A second measurement supplies what is needed. Sweep the gate so slowly that the traps remain in equilibrium, and measure $C_{LF}=dQ_G/dV$. Differentiating (3) along this sweep,
$$dV=d\psi+\frac{C_{LF}\,dV}{C_{ox}}\quad\Longrightarrow\quad \frac{d\psi}{dV}=1-\frac{C_{LF}}{C_{ox}} . \tag{4}$$
No trap spectrum appears, only the division of voltage between oxide and silicon.

Apply the same argument to the trap-free device at the same $\psi$. Its slow capacitance equals its fast one, because holes follow both and there is nothing else to respond. That capacitance is the $C_{HF}$ already measured, since both devices have the same $C_D(\psi)$. Thus
$$\frac{d\psi}{dV_0}=1-\frac{C_{HF}}{C_{ox}} . \tag{5}$$
Dividing (4) by (5) removes $d\psi$:
$$\frac{dV_0}{dV}=\frac{1-C_{LF}/C_{ox}}{1-C_{HF}/C_{ox}}\equiv R . \tag{6}$$

**Q.** Should the density be multiplied by $R$ or divided by it?

**A.** The chain rule decides:
$$\frac{d(1/C_{HF}^2)}{dV}=\frac{d(1/C_{HF}^2)}{dV_0}\,\frac{dV_0}{dV}=\frac{2R}{\varepsilon N(W)} .$$
Solving for the density gives the corrected profile:
$$N(W)=\frac{1-C_{LF}/C_{ox}}{1-C_{HF}/C_{ox}}\;\frac{2}{\varepsilon\,d(1/C_{HF}^2)/dV},\qquad W=\varepsilon\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right). \tag{7}$$

To see the size of $R$, define $C_{it}=-dQ_{it}/d\psi\ge0$. In the slow sweep $dQ_G=(C_D+C_{it})\,d\psi$, so $C_{LF}$ is $C_{ox}$ in series with $C_D+C_{it}$. Then
$$1-\frac{C_{LF}}{C_{ox}}=\frac{C_{ox}}{C_{ox}+C_D+C_{it}},\qquad 1-\frac{C_{HF}}{C_{ox}}=\frac{C_{ox}}{C_{ox}+C_D},$$
$$R=\frac{C_{ox}+C_D}{C_{ox}+C_D+C_{it}}\le1 .$$
The uncorrected density is too high by the factor $1/R=1+C_{it}/(C_{ox}+C_D)$. This tends to one when $C_{it}\to0$ and also when $C_{ox}$ is very large. For a thick oxide, $C_{ox}\ll C_D$, it tends to its largest value, $1+C_{it}/C_D$.

**Q.** You used the depletion approximation. Is the correction itself only approximate?

**A.** The two parts have different standing. Equations (4) to (6) need $Q_s$ to be a function of $\psi$, holes to be the only mobile silicon charge that matters, and both capacitances to refer to the same sweep of the bias. They do not need a sharp depletion edge. Within this one-dimensional model, $R$ therefore turns the stretched profile into precisely the one a trap-free device would give. Reading that profile as $N(W)$ does need the depletion approximation, and hence doping that varies slowly over a Debye length.

**Q.** Show me numbers, from a case where the doping is known.

**A.** Take silicon ($\kappa=11.7$) at 300 K under 10 nm of SiO$_2$, with $C_{ox}=0.34531$ µF/cm². The doping is
$$N(x)=5\times10^{16}\left[1+e^{-(x/80\,\text{nm})^2}\right]\ \text{cm}^{-3}.$$
The trap density is $D(E)=10^{12}\,[1+(E/0.30\ \text{eV})^2]$ cm$^{-2}$ eV$^{-1}$, with $E$ measured from midgap; traps below midgap are donors and those above are acceptors. The curves come from a numerical solution of Poisson's equation with mobile holes, so the depletion approximation is not built into them. $C_{LF}$ is the change of total charge per change of gate voltage, and $C_{HF}$ is the linear response with traps frozen. Gate voltages omit the constant in (3).

At $V=0.70$ V, $C_{HF}=0.09607$ and $C_{LF}=0.15977$ µF/cm², and the slope of $1/C_{HF}^2$ is 127.94 (µF/cm²)$^{-2}$ V$^{-1}$, or $1.2794\times10^{14}$ cm⁴ F$^{-2}$ V$^{-1}$. With $\varepsilon=1.0359\times10^{-12}$ F/cm, the depth is
$$W=1.0359\times10^{-6}\left(\frac1{0.09607}-\frac1{0.34531}\right)\text{cm}=77.8\ \text{nm}.$$
The uncorrected density, in SI form, is
$$\frac{2}{(1.6022\times10^{-19})(1.0359\times10^{-12})(1.2794\times10^{14})}=9.42\times10^{16}\ \text{cm}^{-3}.$$
The factor is
$$R=\frac{0.53732}{0.72178}=0.7444,$$
and the corrected density is $7.01\times10^{16}$ cm$^{-3}$, or $1.039\times10^{-8}$ bohr$^{-3}$. The true doping at that depth is $6.94\times10^{16}$ cm$^{-3}$. The uncorrected value is 36% above the truth and the corrected one 1.0% above it.

The trap-free voltage here is 0.7036 V, only 3.6 mV from the actual one. The Fermi level at the surface is close to midgap, where this trap distribution is nearly neutral. The voltage shift almost vanishes, yet the density is badly wrong, because the error comes from the rate of change of the trap charge and not from its value.

**Q.** One bias may be lucky. What happens across the profile?

**A.** Densities below are in $10^{16}$ cm$^{-3}$.

| $V$ (V) | $W$ (nm) | uncorrected | $R$ | corrected | true |
|---|---|---|---|---|---|
| 0.45 | 61.6 | 10.74 | 0.723 | 7.76 | 7.76 |
| 0.60 | 71.4 | 9.84 | 0.742 | 7.30 | 7.26 |
| 0.75 | 81.0 | 9.27 | 0.742 | 6.88 | 6.79 |
| 0.90 | 90.2 | 9.10 | 0.716 | 6.52 | 6.40 |

The uncorrected profile also has a false shape. Between 0.85 and 0.90 V it falls by 0.2%, while the true doping falls by 1.9%. The reason is that $R$ is not constant. $C_{it}$ is smallest near midgap and grows beyond it, while $C_D$ keeps falling, so $R$ decreases toward the deep end and the uncorrected density is inflated more and more.

**Q.** The corrected value drifts up to 1.8% above the truth. Is that a residue of the traps?

**A.** No. A trap-free device, solved separately at the same surface potential, gives the same $7.011\times10^{16}$ cm$^{-3}$ at the worked bias, and agreement to within one part in $10^4$ was tested at all ten biases. With uniform doping of $5\times10^{16}$ cm$^{-3}$ and the same traps, the largest error on the 0.05 V grid of biases is 0.043%; it grows toward flat band and is about 0.1% at $\psi=0.25$ V. The drift therefore comes from graded doping combined with a depletion edge of finite width. The Debye length at the worked depth is 15.5 nm, not negligible beside the 80 nm over which the doping varies.

**Q.** Suppose the traps are fast enough to follow the probe. Doesn't the low-frequency curve rescue you?

**A.** It does not. Then $C_{HF}=C_{LF}$, so $R=1$ and nothing is corrected, while the depth itself is wrong. Write $S=C_D+C_{it}$. The inferred depth is $W'=\varepsilon/S$, and the inferred density is $N'=dQ_G/dW'$. With $dQ_G=S\,d\psi$ and $dW'=-\varepsilon\,dS/S^2$,
$$N'=-\frac{S^3}{\varepsilon\,dS/d\psi},\qquad N=-\frac{C_D^3}{\varepsilon\,dC_D/d\psi},$$
where the second expression is the case without traps. If $|dC_{it}/d\psi|$ is small beside $|dC_D/d\psi|$, the ratio is
$$\frac{N'}{N}\approx\left(\frac{C_D+C_{it}}{C_D}\right)^3 .$$
At the worked bias $C_D=0.1331$ and $C_{it}=0.1642$ µF/cm², which gives a factor of about 11 and a false depth of $77.8/2.234=34.8$ nm. The full calculation returns 7.55 times the true doping at the false depth. The estimate is higher for two reasons: it neglects the slope of $C_{it}$, and it compares with the lower doping at 77.8 nm. In this example the estimate serves only near midgap, where $C_{it}$ is nearly flat. At 0.45 V the ratio $N'/N$ is 4.4 against an estimate of 10; near 0.80 V, where $S$ passes through its minimum, $N'$ diverges, and at 0.90 V it is negative.

**Q.** How do you know that 1 MHz is fast enough here, and a sweep slow enough?

**A.** Both depend on the capture cross-section $\sigma$. Take roughly $10^{-16}$ cm² and a thermal speed $v$ of $10^7$ cm/s. A hole is captured in a time $\tau=1/(\sigma v p_s)$, where $p_s$ is the surface hole density. A level with electron occupation $f$ relaxes in the time $(1-f)\tau$ and contributes to $C_{it}$ with weight $f(1-f)\,dE/kT=-df$. For a trap density nearly constant over a few $kT$, the fraction that still follows the probe is
$$\int_0^1\frac{df}{1+[\omega\tau(1-f)]^2}=\frac{\arctan\omega\tau}{\omega\tau}.$$
At the shallow end $\omega\tau$ is about 3000, and this formula gives about $5\times10^{-4}$. That is too low here: the levels that follow the probe lie about $kT\ln\omega\tau\approx0.2$ eV below the Fermi level, where $D(E)$ is about twice as large, and integration over the actual spectrum gives $9\times10^{-4}$. The fraction is small, but it changes by roughly a factor $\exp(1)$ for each $kT$ of surface potential, and the profile uses the slope. It moves the error at 0.45 V from $-0.1$% to $-1.7$%, while the deep end, where holes are scarcest, stays at 1.77%. The margin rests on $\sigma$: the error at 0.45 V becomes $-4.4$% for $3\times10^{-16}$ cm² and $-12$% for $10^{-15}$ cm². Closer to flat band $p_s$ rises exponentially and the frozen-trap condition eventually fails.

At the deep end, hole emission from traps at the Fermi level takes about 5 s. This is a cautious figure for the settling time, because traps above midgap can also exchange electrons with the conduction band, which speeds up their filling. A ramp of 0.01 V/s moves the gate by 0.05 V in 5 s, which is not comfortably slow. A slower ramp, or a wait at each bias, is the safer choice there to keep the traps close to equilibrium. If they lag, the curves depend on the history of the sweep. Relation (6) still holds when $C_{HF}$ and $C_{LF}=dQ_G/dV$ are recorded together on one sweep, because (4) expresses only the division of voltage. It fails when the two curves come from separate sweeps with different trap occupations.

**Q.** The formula contains differences from one. Does it amplify errors of calibration?

**A.** It can. With the other quantities held fixed, a relative error $\delta$ in $C_{LF}$ changes the density by
$$\frac{\delta N}{N}=-\frac{C_{LF}}{C_{ox}-C_{LF}}\,\delta .$$
At the worked bias a reading 1% high lowers $N$ by 0.86%. Setting $C_{ox}$ 1% high in $R$ raises $N$ by 0.47%; it also places $W$ 0.3 nm deeper, so the error against the true doping grows by about 0.7%. A reading of $C_{HF}$ 1% high, which enters both the slope and $R$, raises $N$ by 2.4% and places $W$ 1.1 nm shallower. The first coefficient grows without limit as $C_{LF}$ approaches $C_{ox}$, so a very large trap density makes the correction unreliable.

**Q.** How close is this to a real capacitor?

**A.** The trap density is a rough value for a thermal oxide without a hydrogen anneal. A good annealed interface has roughly a hundredth of it; with $C_{it}$ reduced in that proportion, the uncorrected density at the worked bias would exceed the corrected one by only 0.3%. Several neglected effects are small in the example. Partial ionization of the acceptors leaves the largest error at about 1.7%, hole degeneracy changes the hole density at a given Fermi level by only about 0.1%, and electrons change the result by less than one part in $10^6$. The oxide field reaches 0.40 MV/cm, against a breakdown field of roughly 10 MV/cm, and a rough bound on the tunnelling current through an ideal oxide lies about 30 decades below the sweep current at 0.01 V/s. Defects in a real oxide can leak far more than this, so the leakage should be measured. The tunnelling margin belongs to 10 nm of oxide and does not carry over to gates of one or two nanometres, where leakage can swamp the slow measurement.

Real devices can also break the assumption of lateral uniformity. Let the constant in (3) vary over the area with standard deviation $s$, in a trap-free capacitor with uniform doping. Locally $1/C^2=a+bV$, so $d^2C/dV^2=\tfrac34b^2C^5$, and the area average to order $s^2$ is
$$\bar C=C\left(1+\tfrac38 b^2C^4s^2\right),\qquad \frac1{\bar C^2}=\frac1{C^2}-\tfrac34 b^2C^2s^2 .$$
Since $d(C^2)/dV=-bC^4$, the slope becomes $b\,(1+\tfrac34b^2C^4s^2)$. Both curves are averaged alike, so $R=1$ and the distortion stays. With $b=127.94/0.7444=171.9$ in the units above and $C=0.09607$ µF/cm², a spread $s=0.1$ V makes the density read about 2% low. This is comparable with the grading error.

## Computed results

```
temperature 300 K, kT 0.02585 eV
relative permittivity: Si 11.7, SiO2 3.9
oxide thickness 10.0 nm, C_ox 0.34531 uF/cm2
doping: surface 1.00e+17, bulk 5.00e+16 cm^-3
doping grade length 80 nm
intrinsic density 1.0e+10 cm^-3, gap 1.12 eV
midgap trap density 1.0e+12 cm^-2 eV^-1
trap U-shape energy 0.30 eV
bulk Fermi level below midgap 0.3988 eV
table: V and psi_s in V, W in nm, C in uF/cm2, N in 1e16 cm^-3
V    psi_s  W     C_HF    C_LF    N_app  ratio  N_corr N_true
0.45 0.2623 61.60 0.11310 0.17755 10.735 0.7225 7.756 7.764
0.50 0.2870 64.88 0.10919 0.17284 10.403 0.7304 7.599 7.590
0.55 0.3123 68.15 0.10555 0.16860 10.102 0.7370 7.445 7.420
0.60 0.3381 71.40 0.10217 0.16494 9.835 0.7418 7.296 7.255
0.65 0.3645 74.63 0.09901 0.16196 9.606 0.7444 7.151 7.094
0.70 0.3912 77.83 0.09607 0.15977 9.418 0.7444 7.011 6.941
0.75 0.4182 80.99 0.09334 0.15842 9.273 0.7417 6.878 6.794
0.80 0.4453 84.11 0.09079 0.15796 9.171 0.7361 6.751 6.656
0.85 0.4724 87.17 0.08842 0.15840 9.113 0.7276 6.630 6.525
0.90 0.4994 90.16 0.08621 0.15968 9.097 0.7164 6.518 6.404
worked bias V 0.70 V, trap-free voltage 0.7036 V
C_D 0.13311, C_it 0.16423 uF/cm2
1-C_LF/C_ox 0.53732, 1-C_HF/C_ox 0.72178
slope of 1/C_HF^2 127.9442 (uF/cm2)^-2 V^-1
uncorrected density 9.4181e+16 cm^-3
corrected density 7.0113e+16 cm^-3
corrected density 1.0390e-08 bohr^-3
trap-free device gives 7.0113e+16 cm^-3
true doping at W 6.9406e+16 cm^-3
Debye length at W 15.52 nm
largest error, graded doping 1.77 %
largest error, uniform doping 0.043 %
fast traps: returned/true density 7.55
cross-section 1e-16 cm2, speed 1e+07 cm/s
omega*tau at window start, 1 MHz 3210
largest error with 1 MHz trap response 1.77 %
largest change from electrons 1.7e-05 %
neutral acceptors at 1e17 cm^-3 6.6 %
largest error, partial ionization 1.68 %
hole degeneracy correction 0.12 %
trap settling time at window end 4.9 s
largest oxide field 0.401 MV/cm
largest silicon field 0.117 MV/cm
sweep rate for leakage comparison 0.01 V/s
log10(leakage bound / sweep current) -32.4
density shift if C_LF reads 1 % high -0.86 %
density shift if C_ox is set 1 % high 0.47 %
```
